# Matthiessen's Rule as a Lower Bound on Lattice Thermal Resistivity: test program

```python
"""
Result under test: for positive semidefinite phonon collision operators A and B
acting on the same modes, the thermal resistivity W obeys
    W(A+B) >= W(A) + W(B),
where W(C) = min <f|C|f> subject to <X|f> = 1 (X: heat-current vector, scaled so
that the conductivity is kappa = <X|C^-1|X>), and W(C) = 0 if X overlaps ker C.
Small kinetic model: ten modes, reduced units.  Worked example: in-plane heat
flow in a polycrystalline multilayer MoS2 film, rough typical parameters, SI units.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import minimize, minimize_scalar

hbar, kB, pi = sc.hbar, sc.k, np.pi
rng = np.random.default_rng(7)


def resistivity(C, X):
    """Inverse of <X|C^+|X>; zero if X overlaps the kernel of C."""
    values, vectors = np.linalg.eigh(C)
    overlap = (vectors.T @ X) ** 2
    null = values < 1e-10 * values[-1]
    if overlap[null].sum() > 1e-12 * overlap.sum():
        return 0.0
    return 1.0 / np.sum(overlap[~null] / values[~null])


# ---- minimum principle: direct constrained minimization against the inverse
M = rng.normal(size=(5, 5))
C5, X5 = M @ M.T + np.eye(5), rng.normal(size=5)
start, free = X5 / (X5 @ X5), null_space(X5[None, :])


def dissipation(c):
    f = start + free @ c
    return f @ C5 @ f


found = minimize(dissipation, np.zeros(4), method="BFGS").fun
assert np.isclose(found, resistivity(C5, X5), rtol=1e-6)

# ---- random operators: scalar bound with a singular A, and tensor bound
for _ in range(200):
    Ma, Mb = rng.normal(size=(6, 3)), rng.normal(size=(6, 6))
    A, B = Ma @ Ma.T, Mb @ Mb.T
    X = A @ rng.normal(size=6)                 # X in the range of A
    wa, wb, wt = resistivity(A, X), resistivity(B, X), resistivity(A + B, X)
    assert wa > 0 and wt >= (wa + wb) * (1 - 1e-8)
    A = A + 0.1 * np.eye(6)
    B = B + 0.1 * np.eye(6)
    X3 = rng.normal(size=(6, 3))
    rho = [np.linalg.inv(X3.T @ np.linalg.solve(K, X3)) for K in (A + B, A, B)]
    gap = np.linalg.eigvalsh(rho[0] - rho[1] - rho[2])
    assert gap[0] > -1e-9 * np.trace(rho[0])

# ---- two modes: the ratio has no universal ceiling
eps = 0.01
A2, B2, X2 = np.diag([1.0, eps]), np.diag([eps, 1.0]), np.ones(2)
ratio2 = resistivity(A2 + B2, X2) / (resistivity(A2, X2) + resistivity(B2, X2))
assert np.isclose(ratio2, (1 + eps) ** 2 / (4 * eps), rtol=1e-10)

# ---- small kinetic model: right movers 0..4, left movers 5..9, energies 1..5
energy = np.tile(np.arange(1.0, 6.0), 2)
direction = np.repeat([1.0, -1.0], 5)
n0 = 1 / np.expm1(0.4 * energy)                # energy unit over kT = 0.4
y0 = n0 * (n0 + 1)
X_toy = direction * energy * y0
keep, turn, elastic = [], [], []
for i in range(1, 6):
    elastic.append(([i - 1], [i + 4], 0.1 * i ** 2))
    for j in range(i, 6 - i):
        for side in (0, 5):
            pair = [i - 1 + side, j - 1 + side]
            keep.append((pair, [i + j - 1 + side], 1.0))
            turn.append((pair, [i + j - 1 + 5 - side], 0.3))


def change(ins, outs):
    s = np.zeros(10)
    np.add.at(s, ins, 1.0)
    np.add.at(s, outs, -1.0)
    return s


def collide(n, processes):
    """Nonlinear rate of change of the occupations."""
    dn = np.zeros(10)
    for ins, outs, K in processes:
        net = K * (np.prod(n[ins]) * np.prod(1 + n[outs])
                   - np.prod(1 + n[ins]) * np.prod(n[outs]))
        dn -= net * change(ins, outs)
    return dn


def squares(processes):
    """Sum of P s s^T with P the equilibrium rate of each process."""
    C = np.zeros((10, 10))
    for ins, outs, K in processes:
        s = change(ins, outs)
        C += K * np.prod(n0[ins]) * np.prod(1 + n0[outs]) * np.outer(s, s)
    return C


toy = []
for processes in (keep, turn, elastic):
    C, h = squares(processes), 1e-5
    jac = np.zeros((10, 10))
    for b in range(10):
        step = np.zeros(10)
        step[b] = h * y0[b]
        jac[:, b] = -(collide(n0 + step, processes)
                      - collide(n0 - step, processes)) / (2 * h)
    assert np.allclose(jac, C, atol=1e-6 * np.abs(C).max())
    assert np.linalg.eigvalsh((jac + jac.T) / 2)[0] > -1e-6 * np.abs(C).max()
    assert np.allclose(C @ energy, 0, atol=1e-10 * np.abs(C).max())
    toy.append(C)
assert np.allclose(toy[0] @ (direction * energy), 0, atol=1e-10 * toy[0].max())
toy_w = [resistivity(C, X_toy) for C in toy]
toy_keep_turn = resistivity(toy[0] + toy[1], X_toy)
toy_all = resistivity(sum(toy), X_toy)
assert toy_w[0] == 0 and toy_w[1] > 0 and toy_w[2] > 0
assert toy_keep_turn > toy_w[1] and toy_all >= sum(toy_w)

# ---- film model, rough typical values for multilayer MoS2
v_in, v_out = 5000.0, 2000.0                   # sound speeds, m/s
lattice, layer = 0.316e-9, 0.615e-9            # in-plane constant, layer spacing, m
grain_size = 100e-9                            # m
tau_U, tau_N = 200e-12, 100e-12                # lifetimes at 1 THz and 300 K, s
cell = np.sqrt(3) / 2 * lattice ** 2 * layer
w_D = (6 * pi ** 2 * v_in ** 2 * v_out / cell) ** (1 / 3)
a_U, a_N = 1 / (tau_U * (2 * pi * 1e12) ** 2), 1 / (tau_N * (2 * pi * 1e12) ** 2)


def modes(T, n_w=32, n_mu=10):
    """Quadrature modes, with f proportional to the cosine of the azimuth."""
    z, wz = leggauss(n_w)
    m, wm = leggauss(n_mu)
    grid = np.meshgrid((z + 1) / 2 * w_D, (m + 1) / 2, indexing="ij")
    omega, cosine = grid[0].ravel(), grid[1].ravel()
    measure = np.outer(wz / 2 * w_D, wm / 2).ravel()
    measure = measure * 3 * omega ** 2 / (4 * pi ** 2 * v_in ** 2 * v_out)
    root = np.sqrt(measure) / (2 * np.sinh(hbar * omega / (2 * kB * T)))
    sine = np.sqrt(1 - cosine ** 2)
    X = root * hbar * omega * v_in * sine / np.sqrt(kB * T ** 2)
    drift = root * omega * sine / v_in
    return omega, cosine, sine, X, drift


def normal(rate, drift):
    """Relaxation toward a drifting distribution; drift is its null vector."""
    u = rate * drift
    return np.diag(rate) - np.outer(u, u) / (drift @ u)


T = 300.0
omega, cosine, sine, X, drift = modes(T)
U = np.diag(a_U * omega ** 2)
N = normal(a_N * omega ** 2, drift)
G = np.eye(len(omega)) * v_in / grain_size
W_N, W_U, W_G = (resistivity(C, X) for C in (N, U, G))
W_NU, W_UG, W_NG = (resistivity(C, X) for C in (N + U, U + G, N + G))
W_all = resistivity(N + U + G, X)
assert W_N == 0 and W_NU > W_U
assert W_UG >= W_U + W_G and W_all >= W_NU + W_G
assert np.isclose(W_NG, W_G, rtol=1e-8)        # shared minimizer: equality

# excess from the distances between minimizers
f_t = W_all * np.linalg.solve(N + U + G, X)
f_A = W_NU * np.linalg.solve(N + U, X)
f_B = W_G * np.linalg.solve(G, X)
part_A = (f_t - f_A) @ (N + U) @ (f_t - f_A)
part_B = (f_t - f_B) @ G @ (f_t - f_B)
excess = W_all - W_NU - W_G
assert np.isclose(part_A + part_B, excess, rtol=1e-6)

# drifting trial: upper bound, strong normal scattering, vanishing resistivity of N
f_d = drift / (X @ drift)
W_drift_U = f_d @ U @ f_d
upper = f_d @ (N + U + G) @ f_d
assert W_NU <= W_drift_U and W_all <= upper
assert np.isclose(resistivity(1e4 * N + U, X), W_drift_U, rtol=1e-3)
assert np.isclose(resistivity(N + 1e-6 * G, X) / 1e-6, f_d @ G @ f_d, rtol=1e-3)


# independent quadrature of the Callaway expression
def callaway(rate_N, rate_R):
    def integral(f):
        def g(z):
            w = z * w_D
            return w ** 2 * f(w) / (4 * np.sinh(hbar * w / (2 * kB * T)) ** 2)
        value = quad(g, 0, 1, epsabs=0, epsrel=1e-9)[0]
        return value * w_D / (2 * pi ** 2 * v_in ** 2 * v_out)

    def total(w):
        return rate_N(w) + rate_R(w)
    first = integral(lambda w: (hbar * w * v_in) ** 2 / total(w))
    mixed = integral(lambda w: hbar * w ** 2 * rate_N(w) / total(w))
    loss = integral(lambda w: (w / v_in) ** 2 * rate_N(w) * rate_R(w) / total(w))
    return (first + mixed ** 2 / loss) / (kB * T ** 2)


def normal_rate(w):
    return a_N * w ** 2


assert np.isclose(1 / W_NU, callaway(normal_rate, lambda w: a_U * w ** 2), rtol=1e-6)
assert np.isclose(1 / W_all, callaway(
    normal_rate, lambda w: a_U * w ** 2 + v_in / grain_size), rtol=1e-6)


# heat capacity from the energy, and grain-limited conductivity C v L / 3
def energy_density(temp):
    def g(z):
        w = z * w_D
        return w ** 3 / np.expm1(hbar * w / (kB * temp))
    return (3 * hbar * w_D / (2 * pi ** 2 * v_in ** 2 * v_out)
            * quad(g, 0, 1, epsabs=0, epsrel=1e-11)[0])


heat_capacity = energy_density(T + 0.5) - energy_density(T - 0.5)
assert np.isclose(1 / W_G, heat_capacity * v_in * grain_size / 3, rtol=1e-5)

# finer grid
om2, _, _, Xf, df = modes(T, 44, 12)
fine = np.diag(a_U * om2 ** 2 + v_in / grain_size) + normal(a_N * om2 ** 2, df)
assert np.isclose(resistivity(fine, Xf), W_all, rtol=1e-6)


# closed high-temperature ratio for umklapp plus grains
def classical_ratio(r):
    q = np.sqrt(r)
    return r * q / ((r + 3) * (q - np.arctan(q)))


r_film = a_U * w_D ** 2 * grain_size / v_in
hot = modes(3e4)[3]
hot_ratio = resistivity(U + G, hot) / (resistivity(U, hot) + resistivity(G, hot))
assert np.isclose(hot_ratio, classical_ratio(r_film), rtol=1e-4)
peak = minimize_scalar(lambda r: -classical_ratio(r), bounds=(0.1, 100),
                       method="bounded")


# neglected effects: intrinsic film operator (with additions) against grains
def film(temp=300.0, directional=False, thickness=np.inf, w_share=0.0, flat=False):
    om, co, si, x, d = modes(temp)
    slow = np.sqrt(1 - (om / w_D) ** 2) if flat else np.ones_like(om)
    mass_step = (184.0 - 96.0) / (96.0 + 2 * 32.0)    # W for Mo in a MoS2 cell
    variance = w_share * (1 - w_share) * mass_step ** 2
    defect = variance * cell * om ** 4 / (4 * pi * v_in ** 2 * v_out)
    resistive = a_U * om ** 2 * temp / 300 + 2 * v_out * co / thickness + defect
    own = np.diag(resistive) + normal(a_N * om ** 2 * temp / 300, d)
    grains = np.diag(v_in / grain_size * slow * (si if directional else 1.0))
    x = x * slow
    w_t, w_o, w_g = (resistivity(C, x) for C in (own + grains, own, grains))
    assert w_t >= (w_o + w_g) * (1 - 1e-9)
    return 1 / w_t, w_t / (w_o + w_g)


assert np.isclose(film()[0], 1 / W_all, rtol=1e-9)
variants = [
    ("flattened dispersion (velocity only)", film(flat=True)),
    ("direction-dependent grain rate", film(directional=True)),
    ("diffuse surfaces, 200 nm film, effect overstated about twofold", film(thickness=200e-9)),
    ("0.1 % W on Mo sites", film(w_share=0.001)),
    ("film at 400 K", film(temp=400.0)),
]
x_opt = 0.045 * sc.e / (kB * T)                # six optical branches near 45 meV
c_opt = 6 * kB / cell * (x_opt / 2 / np.sinh(x_opt / 2)) ** 2
kappa_opt = c_opt * 1000.0 ** 2 / 2 * 3e-12    # 1 km/s in plane, 3 ps
sigma = 1e24 * sc.e * 50e-4                    # 1e18 cm^-3, 50 cm2/Vs
kappa_el = 2 * (kB / sc.e) ** 2 * sigma * T    # nondegenerate carriers
rate_R = a_U * omega ** 2 + v_in / grain_size
share = X ** 2 / rate_R
mfp = np.sum(share * v_in / rate_R) / share.sum()
flux = 1e9                                     # W/m2 = 0.1 MW/cm2

print(f"Two modes, eps = {eps}: W(A+B)/(W(A)+W(B)) = {ratio2:.4f}")
print("Kinetic model, energy unit/kT = 0.4, W in reduced units:")
print(f"  momentum-conserving {toy_w[0]:.5f}, reversing {toy_w[1]:.5f}, "
      f"elastic {toy_w[2]:.5f}")
print(f"  conserving+reversing {toy_keep_turn:.5f}, all three {toy_all:.5f}, "
      f"sum of separate {sum(toy_w):.5f}")
print(f"Film inputs: v_in {v_in:.0f} m/s, v_out {v_out:.0f} m/s, T {T:.0f} K, "
      f"grain {grain_size*1e9:.0f} nm")
print(f"  lattice constant {lattice*1e9:.3f} nm, layer spacing {layer*1e9:.3f} nm")
print(f"  lifetimes at 1 THz: umklapp {tau_U*1e12:.0f} ps, normal {tau_N*1e12:.0f} ps")
print(f"Cell volume {cell*1e27:.5f} nm^3, cutoff frequency {w_D/(2*pi)/1e12:.3f} THz")
print(f"Acoustic heat capacity {heat_capacity/1e6:.4f} MJ/(m^3 K)")
print(f"Grain rate {v_in/grain_size/1e12:.4f} 1/ps, "
      f"umklapp rate at cutoff {a_U*w_D**2/1e12:.4f} 1/ps")
print("Resistivity W in 1e-3 m K/W, conductivity in W/(m K):")
print(f"  normal alone      W = {W_N*1e3:.4f}")
for name, value in (("umklapp alone", W_U), ("grains alone", W_G),
                    ("normal+umklapp", W_NU), ("umklapp+grains", W_UG),
                    ("normal+grains", W_NG), ("all three", W_all),
                    ("sum (N+U), G", W_NU + W_G), ("sum N, U, G", W_N + W_U + W_G)):
    print(f"  {name:17s} W = {value*1e3:.4f}, kappa = {1/value:.3f}")
print(f"Drift trial: umklapp part {W_drift_U*1e3:.4f}, "
      f"upper bound for all three {upper*1e3:.4f} (1e-3 m K/W)")
print(f"Excess over (N+U), G: {excess*1e3:.4f} = {part_A*1e3:.4f} (N+U part) "
      f"+ {part_B*1e3:.4f} (grain part), 1e-3 m K/W")
print(f"Ratio W_all/(W_NU+W_G) = {W_all/(W_NU+W_G):.4f}")
print(f"Ratio W_all/(W_N+W_U+W_G) = {W_all/(W_N+W_U+W_G):.4f}")
print(f"Ratio W_UG/(W_U+W_G) at 300 K = {W_UG/(W_U+W_G):.4f}")
print(f"High-temperature ratio at r = {r_film:.4f}: {classical_ratio(r_film):.4f}")
print(f"Largest high-temperature ratio {-peak.fun:.4f} at r = {peak.x:.3f}")
print(f"Gradient at {flux/1e10:.1f} MW/cm2: full {flux*W_all*1e-6:.3f} K/um, "
      f"from sum (N+U), G {flux*(W_NU+W_G)*1e-6:.3f} K/um")
print(f"Heat-weighted v_in times lifetime (umklapp+grains) {mfp*1e9:.2f} nm")
print("Neglected effects: kappa in W/(m K), change, ratio W_total/(W_film+W_grain):")
for name, (kappa, ratio) in variants:
    print(f"  {name}: {kappa:.3f}, {100*(kappa*W_all-1):+.1f} %, {ratio:.4f}")
print(f"  optical phonons (45 meV, 1 km/s, 3 ps): about {kappa_opt:.2f} W/(m K)")
print(f"  electrons (1e18 cm^-3, 50 cm2/Vs): about {kappa_el:.4f} W/(m K)")
print("OK")
```

Printed output:

```
Two modes, eps = 0.01: W(A+B)/(W(A)+W(B)) = 25.5025
Kinetic model, energy unit/kT = 0.4, W in reduced units:
  momentum-conserving 0.00000, reversing 0.06962, elastic 0.01141
  conserving+reversing 0.08522, all three 0.11979, sum of separate 0.08103
Film inputs: v_in 5000 m/s, v_out 2000 m/s, T 300 K, grain 100 nm
  lattice constant 0.316 nm, layer spacing 0.615 nm
  lifetimes at 1 THz: umklapp 200 ps, normal 100 ps
Cell volume 0.05318 nm^3, cutoff frequency 6.077 THz
Acoustic heat capacity 0.7432 MJ/(m^3 K)
Grain rate 0.0500 1/ps, umklapp rate at cutoff 0.1847 1/ps
Resistivity W in 1e-3 m K/W, conductivity in W/(m K):
  normal alone      W = 0.0000
  umklapp alone     W = 9.7328, kappa = 102.745
  grains alone      W = 8.0732, kappa = 123.867
  normal+umklapp    W = 13.9177, kappa = 71.851
  umklapp+grains    W = 22.8114, kappa = 43.838
  normal+grains     W = 8.0732, kappa = 123.867
  all three         W = 24.0126, kappa = 41.645
  sum (N+U), G      W = 21.9909, kappa = 45.473
  sum N, U, G       W = 17.8060, kappa = 56.161
Drift trial: umklapp part 17.7293, upper bound for all three 25.8025 (1e-3 m K/W)
Excess over (N+U), G: 2.0217 = 1.4118 (N+U part) + 0.6099 (grain part), 1e-3 m K/W
Ratio W_all/(W_NU+W_G) = 1.0919
Ratio W_all/(W_N+W_U+W_G) = 1.3486
Ratio W_UG/(W_U+W_G) at 300 K = 1.2811
High-temperature ratio at r = 3.6932: 1.2764
Largest high-temperature ratio 1.2898 at r = 6.397
Gradient at 0.1 MW/cm2: full 24.013 K/um, from sum (N+U), G 21.991 K/um
Heat-weighted v_in times lifetime (umklapp+grains) 41.37 nm
Neglected effects: kappa in W/(m K), change, ratio W_total/(W_film+W_grain):
  flattened dispersion (velocity only): 20.076, -51.8 %, 1.2110
  direction-dependent grain rate: 43.583, +4.7 %, 1.1047
  diffuse surfaces, 200 nm film, effect overstated about twofold: 39.541, -5.1 %, 1.0498
  0.1 % W on Mo sites: 37.440, -10.1 %, 1.1149
  film at 400 K: 34.953, -16.1 %, 1.0915
  optical phonons (45 meV, 1 km/s, 3 ps): about 1.83 W/(m K)
  electrons (1e18 cm^-3, 50 cm2/Vs): about 0.0036 W/(m K)
OK
```
